\paragraph{The assumption: $k_x$ is continuous.}
I take an isolated group of $n$ bands at fixed $k_y$. The columns of $u(k)$ are its orthonormal cell-periodic states, smooth in $k=k_x$, with $e^{ikx}u(k)$ periodic in $k$ with period $2\pi/a$. With $A=iu^\dagger\partial_k u$ and amplitudes $c(k)$, the equation $PxP\,\psi=\bar x\psi$ reads
\begin{equation}
i\partial_k c+Ac=\bar x c ,\qquad c(k)=e^{-i\bar xk}U(k)c(0),
\end{equation}
where $\partial_kU=iAU$ and $U(0)=1$. Periodicity of $c$ gives $Wc(0)=e^{2\pi i\bar x/a}c(0)$ with $W=U(2\pi/a)$, so the eigenphases are $2\pi\bar x/a$ modulo $2\pi$. The derivative $\partial_k$ is where I used an infinite crystal along $x$.

\paragraph{Dropping it.}
I close the crystal into a ring of $N$ cells. Now $k$ takes steps $q=2\pi/(Na)$, and $x$ is not single-valued, but $e^{iqx}$ is. Its projection carries $k$ to $k+q$ through $M(k)=u^\dagger(k+q)u(k)$. Going once round the zone gives the ordered product $W_N$ of the $N$ links, later $k$ to the left.

To expand it I use the transported frame $\tilde u=uU$, for which $\tilde u^\dagger\partial_k\tilde u=0$. Differentiating this condition once more,
\begin{equation}
\tilde u^\dagger(k+q)\tilde u(k)=1-\tfrac{q^2}{2}\tilde G+O(q^3),\qquad
\tilde G=U^\dagger(\partial_ku^\dagger)(1-uu^\dagger)(\partial_ku)U .
\end{equation}
Multiplying the $N$ links and returning to the frame $u$,
\begin{equation}
W_N=W\Bigl(1-\tfrac q2\Gamma\Bigr)+O(q^2),\qquad \Gamma=\int_0^{2\pi/a}\tilde G\,dk .
\end{equation}
For a normalised eigenvector $v$ of $W$ (diagonalising $\Gamma$ within any degenerate eigenspace),
\begin{equation}
\lambda_N=e^{2\pi i\bar x/a}\,(1-\delta)+O(q^2),\qquad \delta=\tfrac q2\,v^\dagger\Gamma v\ge0 .
\end{equation}
Since $\Gamma$ is Hermitian, the first correction shortens the eigenvalue and leaves its phase alone. The centre moves at order $q^2$ at the earliest.

The flow survives too. For small enough $q$, $\det(W^\dagger W_N)$ stays near 1 for every $k_y$, so $\det W_N$ winds as $\det W$ does. That winding is $-C$, with $C=\frac1{2\pi}\int\mathrm{tr}F_{xy}\,d^2k$ and $F_{xy}=\partial_xA_y-\partial_yA_x-i[A_x,A_y]$.

\paragraph{Size in the Bi$_2$Se$_3$ planes.}
I describe each plane by an assumed square-lattice model with two blocks, $h_\pm=\mathbf d_\pm\cdot\boldsymbol\tau$, and all orbitals at lattice points:
\begin{equation}
\mathbf d_\pm=\bigl(v_0\sin k_xa,\ \pm v_0\sin k_ya,\ m+b(2-\cos k_xa-\cos k_ya)\bigr).
\end{equation}
I assume $v_0=1$ eV and $b=1$ eV. At $k_z=0$ I set $m=-E_g/2$ with the compiled gap $E_g=0.3$ eV (Park 2016); at $k_z=\pi$ (in inverse stacking periods) I assume $m=0.6$ eV. The lower bands of the two blocks have opposite phases, so their sum does not wind. They share
\begin{equation}
\delta=\frac{\pi}{N}\int_0^{2\pi}\frac14\left|\frac{\partial}{\partial s}\frac{\mathbf d_\pm}{|\mathbf d_\pm|}\right|^2ds,\qquad s=k_xa .
\end{equation}

I take $N=100$ and $k_ya=0.2$. With the compiled $a=4.143$ \AA{} (Luo 2012) the ring is 41.4 nm long. I get $\delta=$ 0.0732 at $k_z=0$ and 0.0148 at $k_z=\pi$. At $k_z=0$ I also average $\ln\lambda_N$ over the offset of the $k$ grid, which turns the sum of the links' logarithms into an integral over $s$. The $\lambda_N$ so averaged has $1-|\lambda_N|=$ 0.0706, while the centre moves by 8.3 × 10⁻⁴ \AA. These are the model's numbers: at this $k_y$ the ring shortens the eigenvalue more in the inverted plane, and the centre hardly notices.